**Localization length of a GaAs/AlGaAs miniband state with monolayer well-width disorder**

The program tests 1/ξ = q²σ²R_b/(2T_b sin²θ), where ξ is the localization length in periods, q the well wave number, σ the standard deviation of the well width, R_b and T_b the reflection and transmission of one barrier, and θ the Bloch phase per period. It asserts the barrier reflection against a wave-matching solution, the miniband energies against finite-difference diagonalization, and the reflection from one odd well against exact Bloch waves. Products of random transfer matrices are asserted to agree with the formula at three Bloch phases, for weaker disorder, for two-valued widths and, with a correction factor, at the band centre. For 17-monolayer wells and 7-monolayer barriers at θ = 2π/5 the formula gives 85.4 periods and the matrices about 84. Eigenstates of long disordered chains have an envelope participation number of 127 ± 4 periods, against the predicted 1.5ξ = 128. The output also sizes barrier-width fluctuations, which reduce ξ to about 40 periods if they are independent of the well widths, along with nonparabolicity, the band edge, loss of coherence, lateral wave-packet width and electric field. The material parameters are rough typical values.

## Numerical verification

```python
"""Localization length of a miniband state in a GaAs/AlGaAs superlattice whose
well widths fluctuate by one monolayer.
Result under test:  1/xi = q^2 sigma^2 (R_b/T_b) / (2 sin^2 theta)
  xi     localization length in periods, amplitude ~ exp(-n/xi)
  q      wave number in the well, kappa decay constant in the barrier
  sigma  standard deviation of the well width
  R_b, T_b  reflection and transmission of one barrier
  theta  Bloch phase per period
Also tested: the participation number of the smoothed envelope is 1.5 xi.
Energies in eV, lengths in nm unless a label says otherwise."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
HBAR = const.hbar / const.e                              # eV s

# rough typical values for GaAs / Al0.3Ga0.7As
ML = 0.283            # monolayer thickness
V0 = 0.25             # conduction-band offset
MW, MB = 0.067, 0.092  # effective masses, units of the free mass
GAP_W, GAP_B = 1.5, 1.8  # band gaps, used only for nonparabolicity
NW, NB = 17, 7        # well and barrier in monolayers
MOBILITY_300K = 8000.0  # cm^2/Vs, rough, bulk GaAs
THETA = 0.4 * np.pi
SIGMA3 = np.sqrt(2 / 3) * ML   # widths -1, 0, +1 monolayer, equal odds
SIGMA2 = 0.5 * ML              # two neighbouring widths, equal odds


def waves(E, kane=False):
    """q, kappa and eta = kappa m_w/(q m_b); kane switches on m(E)."""
    mw = MW * (1 + E / GAP_W) if kane else MW
    mb = MB * (1 + (E - V0) / GAP_B) if kane else MB
    q = np.sqrt(mw * E / KIN)
    kappa = np.sqrt(mb * (V0 - E) / KIN)
    return q, kappa, kappa * mw / (q * mb)


def cos_theta(E, nw, nb, kane=False):
    q, k, eta = waves(E, kane)
    w, b = nw * ML, nb * ML
    return (np.cos(q * w) * np.cosh(k * b)
            + 0.5 * (eta - 1 / eta) * np.sin(q * w) * np.sinh(k * b))


def energy_at(theta, nw=NW, nb=NB, kane=False):
    """Energy of the lowest miniband at Bloch phase theta."""
    grid = np.linspace(1e-3, V0 - 1e-4, 800)
    f = cos_theta(grid, nw, nb, kane) - np.cos(theta)
    i = int(np.argmax(f < 0))
    assert i > 0
    return brentq(lambda e: cos_theta(e, nw, nb, kane) - np.cos(theta),
                  grid[i - 1], grid[i], xtol=1e-14)


def barrier_ratio(E, nb=NB, kane=False):
    """R_b/T_b of one barrier."""
    _, k, eta = waves(E, kane)
    return 0.25 * (eta + 1 / eta)**2 * np.sinh(k * nb * ML)**2


def inverse_xi(E, theta, sigma, nb=NB, kane=False):
    q = waves(E, kane)[0]
    return (q * sigma)**2 * barrier_ratio(E, nb, kane) / (2 * np.sin(theta)**2)


def rotation(phi):
    return np.array([[np.cos(phi), np.sin(phi)], [-np.sin(phi), np.cos(phi)]])


def cell(E, nw, nb, nw_mean):
    """One well (nw) and one barrier (nb), cut so the mean cell is symmetric."""
    q, k, eta = waves(E)
    C, S = np.cosh(k * nb * ML), np.sinh(k * nb * ML)
    B = np.array([[C, S / eta], [eta * S, C]])
    return (rotation(q * ML * nw_mean / 2) @ B
            @ rotation(q * ML * (nw - nw_mean / 2)))


def growth(E, choices, nw_mean=NW, bloch_scale=True, chains=8000, steps=1500):
    """Mean and variance per period of the log amplitude of random products."""
    mats = np.array([cell(E, w, b, nw_mean) for w, b in choices])
    if bloch_scale:
        M0 = cell(E, nw_mean, NB, nw_mean)
        s = (-M0[0, 1] / M0[1, 0])**0.25
        P = np.diag([s, 1 / s])
        mats = np.linalg.inv(P) @ mats @ P
    a, b, c, d = (np.ascontiguousarray(mats[:, i, j])
                  for i in (0, 1) for j in (0, 1))
    angle = rng.uniform(0, 2 * np.pi, chains)
    u, v = np.cos(angle), np.sin(angle)
    burn = 200
    for n in range(burn + steps):
        if n == burn:
            size = np.hypot(u, v)
            u, v = u / size, v / size
        k = rng.integers(0, len(choices), chains)
        u, v = a[k] * u + b[k] * v, c[k] * u + d[k] * v
    logs = np.log(np.hypot(u, v))
    return logs.mean() / steps, logs.var() / steps


def defect_reflection(E, nw, nb):
    """Exact Bloch-wave reflection probability of a single odd cell."""
    _, vec = np.linalg.eig(cell(E, NW, NB, NW))
    K = np.linalg.inv(vec) @ cell(E, nw, nb, NW) @ vec
    return abs(K[1, 0] / K[1, 1])**2


def fd_energy(theta, refine):
    """Lowest Bloch energy by finite differences, step = monolayer/refine."""
    h = ML / refine
    well = np.repeat([True, False], [NW * refine, NB * refine])
    hop = KIN / (np.where(well, MW, MB) * h**2)
    pot = np.where(well, 0.0, V0)
    n = len(well)
    H = np.diag(hop + np.roll(hop, 1)
                + 0.5 * (pot + np.roll(pot, 1))).astype(complex)
    for j in range(n - 1):
        H[j, j + 1] -= hop[j]
        H[j + 1, j] -= hop[j]
    H[n - 1, 0] -= hop[-1] * np.exp(1j * theta)
    H[0, n - 1] -= hop[-1] * np.exp(-1j * theta)
    return np.linalg.eigvalsh(H)[0]


# ---- clean superlattice -------------------------------------------------
E = energy_at(THETA)
q, kappa, eta = waves(E)
ratio = barrier_ratio(E)
E_bottom, E_top = energy_at(1e-6), energy_at(np.pi - 1e-6)
width = E_top - E_bottom
period = (NW + NB) * ML

# barrier reflection from wave matching
L = NB * ML
up, down = np.exp(kappa * L), np.exp(-kappa * L)
g, f = kappa / MB, 1j * q / MW
lhs = np.array([[1, -1, -1, 0], [-f, -g, g, 0],
                [0, up, down, -1], [0, g * up, -g * down, -f]], dtype=complex)
r_b, _, _, t_b = np.linalg.solve(lhs, np.array([-1, -f, 0, 0], dtype=complex))
assert abs(abs(r_b)**2 + abs(t_b)**2 - 1) < 1e-10
assert abs(abs(r_b)**2 / abs(t_b)**2 / ratio - 1) < 1e-9

# miniband energies from diagonalization, with mesh refinement
fd = [fd_energy(THETA, k) for k in (1, 2, 4)]
assert abs(fd[0] - E) < 1.5e-3 and abs(fd[2] - E) < 1e-4
assert abs(fd_energy(0.0, 4) - E_bottom) < 1e-4
assert abs(fd_energy(np.pi, 4) - E_top) < 1e-4

# ---- one odd well -------------------------------------------------------
tiny = 0.02
r2_tiny = defect_reflection(E, NW + tiny, NB)
r2_law = (q * ML)**2 * ratio / np.sin(THETA)**2
assert abs(r2_tiny / (tiny**2 * r2_law) - 1) < 0.01
r2_wide = defect_reflection(E, NW + 1, NB)
r2_narrow = defect_reflection(E, NW - 1, NB)
step = 1e-4
dtheta_dw = (np.arccos(cos_theta(E, NW + step, NB))
             - np.arccos(cos_theta(E, NW - step, NB))) / (2 * step * ML)
assert abs((dtheta_dw**2 - q**2) * ML**2 / r2_law - 1) < 1e-4

# ---- random chains against the formula ----------------------------------
three = [(NW - 1, NB), (NW, NB), (NW + 1, NB)]
half = [(NW - 0.5, NB), (NW, NB), (NW + 0.5, NB)]
table = []
for frac in (0.3, 0.4, 0.7):
    th = frac * np.pi
    e = energy_at(th)
    law = inverse_xi(e, th, SIGMA3)
    mc, var = growth(e, three)
    assert abs(mc / law - 1) < 0.10      # room for next order in disorder
    table.append((frac, e, 1 / law, 1 / mc))
    if frac == 0.4:
        xi, xi_mc, var_ratio = 1 / law, 1 / mc, var / mc
assert abs(var_ratio - 1) < 0.12
mc_half, _ = growth(E, half, chains=16000)
half_ratio = mc_half / inverse_xi(E, THETA, SIGMA3 / 2)
assert abs(half_ratio - 1) < 0.03        # weaker disorder, tighter agreement

nw2 = NW + 0.5
E2 = energy_at(THETA, nw2)
xi2 = 1 / inverse_xi(E2, THETA, SIGMA2)
mc2, _ = growth(E2, [(NW, NB), (NW + 1, NB)], nw_mean=nw2)
assert abs(mc2 * xi2 - 1) < 0.05

# band centre: phases are not uniform
Ec = energy_at(np.pi / 2)
k2 = 1 + 1 / barrier_ratio(Ec)           # (forward/backward)^2
top = quad(lambda x: np.cos(x)**2 / np.sqrt(k2 + np.cos(x)**2), 0, np.pi / 2)[0]
bot = quad(lambda x: 1 / np.sqrt(k2 + np.cos(x)**2), 0, np.pi / 2)[0]
centre_law = 2 * top / bot
mc_c, _ = growth(Ec, half, chains=16000)
centre_mc = mc_c / inverse_xi(Ec, np.pi / 2, SIGMA3 / 2)
assert abs(centre_mc - centre_law) < 0.025 and centre_mc < 0.97

# ---- tight-binding estimate ---------------------------------------------
def tight_binding(nb):
    J = (energy_at(np.pi - 1e-6, NW, nb) - energy_at(1e-6, NW, nb)) / 4
    slope = (energy_at(np.pi / 2, NW + 0.01, nb)
             - energy_at(np.pi / 2, NW - 0.01, nb)) / 0.02   # eV per monolayer
    return J, slope, 8 * (J * np.sin(THETA))**2 / (slope**2 * 2 / 3)


J, slope, xi_tb = tight_binding(NB)
NB_THICK = 16
xi_thick = 1 / inverse_xi(energy_at(THETA, NW, NB_THICK), THETA, SIGMA3, NB_THICK)
xi_tb_thick = tight_binding(NB_THICK)[2]
assert abs(xi_tb_thick / xi_thick - 1) < 0.10
assert xi_tb < 0.9 * xi

# ---- eigenstates of long disordered chains ------------------------------
N_PER, N_CHAIN, WINDOW = 2000, 4, 1e-3
ipr_env, ipr_raw = [], []
for _ in range(N_CHAIN):
    lengths = np.full((N_PER, 2), NB)
    lengths[:, 0] = NW + rng.integers(-1, 2, N_PER)
    well = np.repeat(np.tile([True, False], N_PER), lengths.ravel())
    hop = KIN / (np.where(well, MW, MB) * ML**2)
    pot = np.where(well, 0.0, V0)
    left = np.concatenate([hop[:1], hop[:-1]])
    pot_left = np.concatenate([pot[:1], pot[:-1]])
    _, psi = eigh_tridiagonal(hop + left + 0.5 * (pot + pot_left), -hop[:-1],
                              select='v',
                              select_range=(fd[0] - WINDOW, fd[0] + WINDOW))
    starts = np.concatenate([[0], np.cumsum(lengths.sum(axis=1))[:-1]])
    p = np.add.reduceat(psi**2, starts, axis=0)
    centre = np.arange(N_PER) @ p
    p = p[:, (centre > 0.1 * N_PER) & (centre < 0.9 * N_PER)]
    blocks = p.reshape(N_PER // 5, 5, -1).sum(axis=1)  # averages standing wave
    ipr_env.extend((blocks**2).sum(axis=0) / 5)
    ipr_raw.extend((p**2).sum(axis=0))
n_states = len(ipr_env)
span_env, span_raw = 1 / np.mean(ipr_env), 1 / np.mean(ipr_raw)
span_err = span_env * np.std(ipr_env) / np.mean(ipr_env) / np.sqrt(n_states)
assert n_states > 80
assert abs(span_env / (1.5 * xi) - 1) < 0.20   # sampling error of few states
assert span_raw < span_env

# ---- neglected effects --------------------------------------------------
inv_barrier = 0.5 * np.mean([defect_reflection(E, NW, NB + k)
                             for k in (-1, 0, 1)])
xi_both = 1 / (1 / xi + inv_barrier)
mc_both, _ = growth(E, [(NW + i, NB + j) for i in (-1, 0, 1)
                        for j in (-1, 0, 1)])
assert abs(mc_both * xi_both - 1) < 0.12
E_kane = energy_at(THETA, kane=True)
xi_kane = 1 / inverse_xi(E_kane, THETA, SIGMA3, kane=True)
mc_edge, _ = growth(E_bottom, three, bloch_scale=False, steps=1000)
xi_edge = 1 / mc_edge
assert xi_edge < 0.3 * xi
dE = (energy_at(THETA + 1e-3) - energy_at(THETA - 1e-3)) / 2e-3
speed = dE / HBAR                                   # periods per second
t_xi = xi / speed
mass = MW * const.m_e
tau_300 = MOBILITY_300K * 1e-4 * mass / const.e
mobility_needed = const.e * t_xi / mass * 1e4
island = np.sqrt(const.hbar * t_xi / mass) * 1e9
field = width / (period * xi) * 1e4                 # kV/cm
kT = const.k / const.e

# ---- output -------------------------------------------------------------
print(f"monolayer {ML} nm, band offset {V0} eV, masses {MW} and {MB} m0")
print(f"well {NW} ML = {NW*ML:.3f} nm, barrier {NB} ML = {NB*ML:.3f} nm")
print(f"period = {period:.3f} nm")
print(f"miniband bottom, top = {E_bottom*1e3:.2f}, {E_top*1e3:.2f} meV")
print(f"miniband width = {width*1e3:.2f} meV")
print(f"working point theta/pi = {THETA/np.pi:.2f}, E = {E*1e3:.2f} meV")
print(f"q = {q:.4f} 1/nm, kappa = {kappa:.4f} 1/nm, eta = {eta:.4f}")
print(f"barrier R_b/T_b = {ratio:.4f}, T_b = {1/(1+ratio):.4f}")
print("finite-difference minus analytic E, step 1, 1/2, 1/4 ML = "
      + ", ".join(f"{(x-E)*1e3:.4f}" for x in fd) + " meV")
print(f"phase q*ML = {q*ML:.4f} rad, sigma (three widths) = {SIGMA3:.4f} nm")
print(f"dtheta/dw at fixed E = {dtheta_dw:.4f} rad/nm")
print(f"|r|^2 of one odd well, formula = {r2_law:.5f}")
print(f"|r|^2 exact, +1 ML and -1 ML = {r2_wide:.5f}, {r2_narrow:.5f}")
print(f"xi formula = {xi:.1f} periods = {xi*period:.0f} nm")
print(f"xi transfer matrix = {xi_mc:.1f} periods")
for frac, e, x_law, x_mc in table:
    print(f"theta/pi {frac:.1f}: E {e*1e3:.2f} meV, xi formula {x_law:.1f}, "
          f"matrix {x_mc:.1f} periods")
print(f"variance/mean of log amplitude = {var_ratio:.3f}")
print(f"half-size steps: decay rate matrix/formula = {half_ratio:.4f}")
print(f"two widths 17 or 18 ML: xi formula {xi2:.1f}, matrix {1/mc2:.1f} periods")
print(f"band-centre factor: theory {centre_law:.4f}, matrix {centre_mc:.4f}")
print(f"tight binding: J = {J*1e3:.2f} meV, level shift {slope*1e3:.2f} meV/ML")
print(f"tight binding xi = {xi_tb:.1f} periods")
print(f"barrier {NB_THICK} ML: xi formula {xi_thick:.3f}, "
      f"tight binding {xi_tb_thick:.3f} periods")
print(f"eigenstates: {n_states} states from {N_CHAIN} chains of {N_PER} periods")
print(f"envelope participation = {span_env:.1f} +- {span_err:.1f} periods")
print(f"predicted 1.5 xi = {1.5*xi:.1f} periods")
print(f"participation without smoothing = {span_raw:.1f} periods")
print(f"barrier fluctuations alone, single-defect estimate: xi = {1/inv_barrier:.1f} periods")
print(f"wells and barriers: xi sum rule {xi_both:.1f}, "
      f"matrix {1/mc_both:.1f} periods")
print(f"nonparabolic masses: E = {E_kane*1e3:.2f} meV, xi = {xi_kane:.1f} periods")
print(f"clean miniband bottom: xi matrix = {xi_edge:.2f} periods")
print(f"kT at 4.2 K = {4.2*kT*1e3:.3f} meV, at 300 K = {300*kT*1e3:.2f} meV")
print(f"speed = {speed*1e-12:.2f} periods/ps, time to cross xi = {t_xi*1e12:.2f} ps")
print(f"300 K: mobility {MOBILITY_300K:.0f} cm2/Vs, time {tau_300*1e12:.3f} ps, "
      f"path {speed*tau_300:.1f} periods")
print(f"mobility for coherence over xi = {mobility_needed:.0f} cm2/Vs")
print(f"least lateral width after crossing xi, packet starting at its waist = {island:.0f} nm")
print(f"field where Wannier-Stark extent equals xi = {field:.3f} kV/cm")
print("all assertions hold")
```

Printed output:

```
monolayer 0.283 nm, band offset 0.25 eV, masses 0.067 and 0.092 m0
well 17 ML = 4.811 nm, barrier 7 ML = 1.981 nm
period = 6.792 nm
miniband bottom, top = 55.87, 112.57 meV
miniband width = 56.70 meV
working point theta/pi = 0.40, E = 70.02 meV
q = 0.3509 1/nm, kappa = 0.6592 1/nm, eta = 1.3681
barrier R_b/T_b = 3.2214, T_b = 0.2369
finite-difference minus analytic E, step 1, 1/2, 1/4 ML = 0.1761, 0.0442, 0.0111 meV
phase q*ML = 0.0993 rad, sigma (three widths) = 0.2311 nm
dtheta/dw at fixed E = 0.7495 rad/nm
|r|^2 of one odd well, formula = 0.03512
|r|^2 exact, +1 ML and -1 ML = 0.03382, 0.03382
xi formula = 85.4 periods = 580 nm
xi transfer matrix = 83.7 periods
theta/pi 0.3: E 63.94 meV, xi formula 61.8, matrix 60.1 periods
theta/pi 0.4: E 70.02 meV, xi formula 85.4, matrix 83.7 periods
theta/pi 0.7: E 95.18 meV, xi formula 62.1, matrix 60.5 periods
variance/mean of log amplitude = 1.016
half-size steps: decay rate matrix/formula = 1.0083
two widths 17 or 18 ML: xi formula 227.7, matrix 224.5 periods
band-centre factor: theory 0.9308, matrix 0.9357
tight binding: J = 14.17 meV, level shift -5.34 meV/ML
tight binding xi = 76.6 periods
barrier 16 ML: xi formula 2.734, tight binding 2.783 periods
eigenstates: 178 states from 4 chains of 2000 periods
envelope participation = 127.4 +- 4.4 periods
predicted 1.5 xi = 128.1 periods
participation without smoothing = 89.3 periods
barrier fluctuations alone, single-defect estimate: xi = 73.9 periods
wells and barriers: xi sum rule 39.6, matrix 38.4 periods
nonparabolic masses: E = 70.55 meV, xi = 90.7 periods
clean miniband bottom: xi matrix = 8.06 periods
kT at 4.2 K = 0.362 meV, at 300 K = 25.85 meV
speed = 33.05 periods/ps, time to cross xi = 2.58 ps
300 K: mobility 8000 cm2/Vs, time 0.305 ps, path 10.1 periods
mobility for coherence over xi = 67833 cm2/Vs
least lateral width after crossing xi, packet starting at its waist = 67 nm
field where Wannier-Stark extent equals xi = 0.977 kV/cm
all assertions hold
```
